SURFACE OPTICAL PHONONS OF A POLAR SPHERE: RESPONSE TO MEDIUM, SIZE, MULTIPOLE ORDER AND SCREENING

Result

A polar sphere of radius R lies in an unbounded medium of relative permittivity ε_m > 0. For each multipole order l = 1, 2, 3, … its surface optical phonons obey

ε(ω_l) = −g, with g = ε_m (l + 1)/l,

and therefore

ω_l² = (ε_∞ ω_LO² + g ω_TO²)/(ε_∞ + g)
  = ω_TO² [l ε_s + (l + 1) ε_m]/[l ε_∞ + (l + 1) ε_m].

The squared frequency is a weighted mean of ω_LO² and ω_TO², with weights ε_∞ and g. Each ω_l thus lies between ω_TO and ω_LO, and none depends on R. The longitudinal interior modes, called interior modes below, sit at ε(ω) = 0, that is, at ω_LO.

Premises and conventions

The fields are electrostatic, the boundary is sharp and carries no free charge, and ε_m is real and independent of frequency. The sphere has the local, undamped permittivity

ε(ω) = ε_∞ (ω_LO² − ω²)/(ω_TO² − ω²), with ω_LO > ω_TO.

Setting ω = 0 gives the static value ε_s = ε_∞ ω_LO²/ω_TO². Frequencies are quoted as wavenumbers ω/(2πc) in cm⁻¹.

Proof

Surface modes. Where ε(ω) is finite and nonzero, the potential obeys Laplace's equation on both sides of the boundary. A potential of order l that is regular at the centre, decays outside and is continuous at r = R has the radial parts

Φ_in = A (r/R)^l, Φ_out = A (R/r)^(l+1).

Continuity of the normal displacement, ε ∂Φ_in/∂r = ε_m ∂Φ_out/∂r at r = R, gives

ε l A/R = −ε_m (l + 1) A/R.

For A ≠ 0 the factor A/R cancels, which leaves ε = −g without R. For l = 0 the left side vanishes, so A = 0 and there is no surface mode. Inserting ε(ω) gives

ε_∞ (ω_LO² − ω²) = −g (ω_TO² − ω²),

and solving for ω² gives the weighted mean. Replacing ε_∞ ω_LO² by ε_s ω_TO² gives the second form.

Interior modes. If ε(ω) = 0, the displacement inside vanishes, so ∂Φ_out/∂r = 0 at r = R. Each decaying multipole then has zero amplitude, and Φ vanishes outside. Inside, any smooth potential that vanishes at r = R satisfies the field equations. All these modes have ω = ω_LO, whatever ε_m and R are.

Question of response

InP dots lie in a medium of ε_m = 2.25. The compiled values are ω_TO = 307 cm⁻¹ and ω_LO = 343.6 cm⁻¹ (Ioffe Institute), and ε_∞ = 9.6 (Rakita 2019). They fix the model's ε_s at 12.03. This value is used in place of the listed 12.34 (Rakita 2019), so that the model keeps the compiled ω_LO.

How does the l = 1 surface mode respond to each change below, made separately?

A. ε_m is raised to 4.
B. The radius is doubled.
C. The mode with l = 2 is taken instead of l = 1.
D. ε_∞ is raised to 10.56, with ω_TO and ω_LO held fixed.
E. ε_∞ is raised to 10.56, with ω_TO and ε_s held fixed.

Answer by reasoning

A. A larger ε_m raises g, the weight of ω_TO². The mode moves down.

B. R cancels from the matching condition. The mode stays where it is.

C. The factor (l + 1)/l drops from 2 to 3/2, so g falls. The mode moves up.

D. The two end points stay fixed while the weight of ω_LO² grows. The mode moves up.

E. Now ω_LO is not fixed, because ω_LO² = ω_TO² ε_s/ε_∞ falls. In the form ω_l² = ω_TO² (ε_s + g)/(ε_∞ + g) only the denominator grows. The mode moves down, opposite to D: the sign of the response to ε_∞ depends on what is held fixed.

Answer by calculation

At the start g = 4.50, and the l = 1 mode lies at 332.4 cm⁻¹.

A. g becomes 8.00. The mode falls by 4.9 cm⁻¹ to 327.5 cm⁻¹.

B. The shift is zero.

C. g becomes 3.375. The frequency is higher by 2.1 cm⁻¹, at 334.5 cm⁻¹.

D. The mode rises by 0.7 cm⁻¹ to 333.1 cm⁻¹.

E. The mode falls by 10.8 cm⁻¹ to 321.6 cm⁻¹.

The interior modes stay at 343.6 cm⁻¹ in A to D. In E they fall to 327.6 cm⁻¹, and the surface mode remains below them.